\section*{Dynamical X-ray diffraction from a perfect Si(111) crystal}

\section*{Problem: dynamical diffraction from Si(111)}

A plane X-ray wave of photon energy $E=\hbar\omega=\hbar ck$ falls at glancing angle $\theta$ on a perfect, semi-infinite silicon crystal cut parallel to its (111) planes. The crystal fills $z>0$, the plane of incidence is $xz$, and the azimuth is chosen so that no reflection other than $nnn$ is near its Bragg condition. Units are Gaussian, the time factor is $e^{-i\omega t}$, the electron charge is $-e$, and $r_0=e^2/mc^2$. The plane spacing is $d=a/\sqrt3$, $G=2\pi/d$ and $v=a^3$. The diamond cell has atoms at $(0,0,0)$, $(0,\frac12,\frac12)$, $(\frac12,0,\frac12)$, $(\frac12,\frac12,0)$ and at these points shifted by $(\frac14,\frac14,\frac14)$, in units of $a$.

Data: $a=5.43102$ \AA, $d=3.13560$ \AA, $v=160.193$ \AA$^3$, $G=2.00382$ \AA$^{-1}$, $r_0=2.81794\times10^{-5}$ \AA, $\hbar c=1.973270$ keV\,\AA, $Z=14$. The crystal density is a sum of spherical free-atom densities. An unrestricted Hartree--Fock calculation of the triplet atom in the cc-pVQZ basis, averaged over angles, gives the form factor $f_0(G)=10.547$ and a 1s binding energy $\hbar\omega_K=1.872$ keV, taken from the orbital energy. That value omits the relaxation of the ion; a relaxed, scalar-relativistic total-energy difference for the atom is lower, about 1.85 keV.

Numerical checks quoted in the answers come from the numerical check. It cuts one period into 2048 slabs of constant $\varepsilon$, built from the atomic density in real space, and multiplies the exact $2\times2$ transfer matrices of the slabs, with no two-beam step.

\section*{(a) Wave equation}

\emph{Treat the electrons as free. Derive the equation for the field with $\boldsymbol{\mathcal E}\parallel\hat y$ ($\sigma$ polarization), and deduce how the relative width $\Delta E/E$ of a reflection at fixed $\theta$ depends on $E$.}

\subsection*{Answer}

A free electron obeys $m\ddot{\mathbf x}=-e\boldsymbol{\mathcal E}$, so $-m\omega^2\mathbf x=-e\boldsymbol{\mathcal E}$ and $\mathbf x=e\boldsymbol{\mathcal E}/m\omega^2$. With electron number density $\rho$ the polarization is $\mathbf P=-e\rho\,\mathbf x$, and with $\omega=ck$
\begin{equation}
\varepsilon=1+\chi,\qquad \chi=-\frac{4\pi\rho e^2}{m\omega^2}=-\frac{4\pi r_0\rho}{k^2}.
\end{equation}
This holds far above all binding frequencies; part (g) corrects it. Fourier components of $\rho$ that vary along the surface couple to waves far from their Bragg condition, by the choice of azimuth, and are dropped. Only the planar average $\rho(z)$ remains.

Maxwell's equations $\nabla\times\boldsymbol{\mathcal E}=ik\mathbf H$ and $\nabla\times\mathbf H=-ik\varepsilon\boldsymbol{\mathcal E}$ give $\nabla\times\nabla\times\boldsymbol{\mathcal E}=k^2\varepsilon\boldsymbol{\mathcal E}$. Take $\boldsymbol{\mathcal E}=\hat y\,\mathcal E(z)e^{ik_xx}$, where $k_x=k\cos\theta$ is the same inside and outside because nothing depends on $x$. The field does not depend on $y$, so its divergence vanishes and the double curl is $-\nabla^2$. Then $\mathcal E''+(k^2\varepsilon-k_x^2)\mathcal E=0$, and since $k^2\chi=-4\pi r_0\rho$,
\begin{equation}
\mathcal E''+\left[q^2-U(z)\right]\mathcal E=0,\qquad q=k\sin\theta,\qquad U=4\pi r_0\rho(z).
\label{hill}
\end{equation}
The factor $k^2$ of the wave equation has cancelled the $1/k^2$ of $\chi$, so $U$ is a property of the crystal alone. Energy and angle enter only through $q$. The reflectivity is therefore a fixed function $R(q)$, and any feature of it lies between fixed values $q_-$ and $q_+$. At fixed $\theta$, $q=E\sin\theta/\hbar c$ is proportional to $E$, so $\Delta E/E=\Delta q/q$. In this model (free electrons, planar average, $\sigma$ polarization) the relative bandwidth is exactly independent of energy.

\section*{(b) Fourier components}

\emph{Write $U=\sum_nU_ne^{inGz}$. Express $U_n$ through the atomic form factor and evaluate $U_0$ and $|U_1|$.}

\subsection*{Answer}

The coefficient is a cell average, $U_n=(4\pi r_0/v)\int_{\rm cell}\rho\,e^{-inGz}d^3r=4\pi r_0F_n/v$. For $\rho=\sum_j\rho_{\rm at}(\mathbf r-\mathbf R_j)$ the cell integral over all atoms equals an all-space integral over the eight atoms of one cell, and shifting the variable to each nucleus gives $F_n=f_0(nG)\sum_je^{-inGz_j}$. For a spherical atom $\int e^{-iQr\cos\vartheta}d\Omega=4\pi\sin(Qr)/Qr$, so
\begin{equation}
f_0(Q)=\int_0^\infty4\pi r^2\rho_{\rm at}(r)\frac{\sin Qr}{Qr}\,dr,\qquad f_0(0)=Z .
\end{equation}
An atom at fractional coordinates $(x_1,x_2,x_3)$ has height $(x_1+x_2+x_3)\,a/\sqrt3=(x_1+x_2+x_3)\,d$ along [111]. Modulo $d$, four atoms lie at $0$ and four at $3d/4$. Moving the origin to the midpoint $3d/8$, an inversion centre, puts the layers at $\mp3d/8$:
\begin{equation}
F_n=4f_0(nG)\left(e^{3\pi in/4}+e^{-3\pi in/4}\right)=8f_0(nG)\cos\frac{3\pi n}{4}.
\end{equation}
Hence $F_0=8Z=112$, $F_{\pm1}=-4\sqrt2f_0(G)$, $F_{\pm2}=0$, and $U_1=U_{-1}=-|U_1|$ is real. The surface $z=0$ is placed at this origin. Numerically $|F_1|=4\sqrt2\times10.5474=59.665$ and
\begin{align}
U_0&=4\pi(2.81794\times10^{-5})\frac{112}{160.193}=2.4758\times10^{-4}\ \text{\AA}^{-2},\\
|U_1|&=4\pi(2.81794\times10^{-5})\frac{59.665}{160.193}=1.3189\times10^{-4}\ \text{\AA}^{-2}.
\end{align}
The small parameter of the problem is $|U_1|/G^2=3.285\times10^{-5}$. The cc-pVTZ basis gives $f_0=10.5478$, so the change of basis touches only the fourth decimal. Larger errors lie outside the basis. A scalar-relativistic Hamiltonian raises $f_0$ by about $0.005$. The bonding charge is absent from the model; a pseudopotential LDA estimate of crystal minus free atoms raises $f_0(G)$ by about $0.16$, or $1.5\%$, and makes $F_{\pm2}$ small but nonzero. Any small relative error of $|F_1|$ passes almost unchanged into every width below, so for real silicon the widths and depths are uncertain at the level of one to two percent, and the further digits belong to the model.

\section*{(c) Total reflection and bandwidth}

\emph{Near $q=G/2$ solve Eq.~(\ref{hill}) with two waves. Find the position and relative width of the range of total reflection, the curve $R$, and its full width at half maximum (FWHM). Evaluate them at 8 keV.}

\subsection*{Answer}

Put $\mathcal E=e^{i\delta z}\left(Ae^{iGz/2}+Be^{-iGz/2}\right)$. The term $U_1e^{iGz}$ turns the $B$ wave into the $A$ wave and $U_{-1}$ does the reverse. Collecting the two exponentials,
\begin{align}
\left[q^2-(G/2+\delta)^2-U_0\right]A&=U_1B,\\
\left[q^2-(G/2-\delta)^2-U_0\right]B&=U_{-1}A .
\end{align}
The solution has $\delta\sim|U_1|/G$, so $\delta^2$ is smaller than $|U_1|$ by $|U_1|/G^2$ and is dropped. The nearest omitted waves $e^{\pm3iGz/2}$ have denominators $q^2-9G^2/4\approx-2G^2$, amplitudes of order $U/G^2$, and act back at the same relative order. With $W=q^2-G^2/4-U_0$,
\begin{equation}
(W-G\delta)A=U_1B,\qquad(W+G\delta)B=U_{-1}A .
\end{equation}
Multiplying the two equations and dividing by $AB$,
\begin{equation}
G\delta=\pm\sqrt{W^2-U_1U_{-1}}=\pm|U_1|\sqrt{\eta^2-1},\qquad\eta=\frac{W}{|U_1|}.
\label{disp}
\end{equation}

Outside, $\mathcal E=e^{iqz}+re^{-iqz}$. Continuity of $\mathcal E$ and $\mathcal E'$ at $z=0$ reads $1+r=A+B$ and $q(1-r)=(G/2+\delta)A-(G/2-\delta)B$. Both $q-G/2$ and $\delta$ are of relative order $U/G^2$, so the second condition is $1-r=A-B$. Adding and subtracting, $A=1$ and $r=B$:
\begin{equation}
r=\frac{W-G\delta}{U_1}=-\left(\eta-\frac{G\delta}{|U_1|}\right).
\label{r}
\end{equation}
For $|\eta|<1$, $\delta$ is imaginary and the field must decay inward, so $G\delta=+i|U_1|\sqrt{1-\eta^2}$ and $R=|r|^2=\eta^2+(1-\eta^2)=1$. For $|\eta|>1$ the two roots give values of $r$ whose product is $\eta^2-(\eta^2-1)=1$. The inward energy flux is proportional to $|A|^2-|B|^2$ and cannot be negative, which selects $|r|<1$:
\begin{equation}
R=\left(|\eta|-\sqrt{\eta^2-1}\right)^2,\qquad|\eta|>1 .
\end{equation}
For large $|\eta|$, $\sqrt{\eta^2-1}\approx|\eta|-1/(2|\eta|)$ and $R\to1/(4\eta^2)$, the weak-scattering tail.

Let $q=(G/2)(1+\zeta)$. At fixed $\theta=\theta_B$, $\zeta=(E-E_B)/E_B$, where $E_B\sin\theta_B=\hbar cG/2$ is the kinematic Bragg law. Then $q^2-G^2/4=(G^2/4)(2\zeta+\zeta^2)\approx G^2\zeta/2$ and $\eta=(\zeta-\zeta_0)/(\zeta_D/2)$, with
\begin{equation}
\zeta_0=\frac{2U_0}{G^2},\qquad
\zeta_D=\frac{4|U_1|}{G^2}=4\cdot\frac{4\pi r_0|F_1|}{v}\cdot\frac{d^2}{4\pi^2}=\frac{4r_0|F_1|d^2}{\pi v}.
\end{equation}
The shift $\zeta_0$ is refraction: the mean density lowers $q^2$ to $q^2-U_0$, so a slightly larger $q$ is needed. The range $-1<\eta<1$ has full width $\zeta_D$.

For the half maximum set $y=|\eta|-\sqrt{\eta^2-1}$. Then $1/y=|\eta|+\sqrt{\eta^2-1}$, so $2|\eta|=y+1/y$. With $y=1/\sqrt2$, $|\eta|=\frac12(1/\sqrt2+\sqrt2)=3/(2\sqrt2)=1.06066$, and $\zeta_{1/2}=1.06066\,\zeta_D$.

The numbers, none of which involves $E$, are
\begin{align}
\zeta_0&=2(2.4758\times10^{-4})/2.00382^2=1.233\times10^{-4},\\
\zeta_D&=4(3.285\times10^{-5})=1.314\times10^{-4},\\
\zeta_{1/2}&=1.06066\,(1.3139\times10^{-4})=1.394\times10^{-4}.
\end{align}
The FWHM is thus $1.4\times10^{-4}$; the plateau of total reflection is $1.3\times10^{-4}$ wide. At 8 keV these are $1.115$ eV and $1.051$ eV.

The transfer matrices give a plateau of $1.31373\times10^{-4}$ against $1.31390\times10^{-4}$, lower by $1.3\times10^{-4}$ of the formula value. Most of this is the dropped $\zeta^2$. At the edges $q_\pm^2=G^2/4+U_0\pm|U_1|$, so $q_+-q_-=2|U_1|/(q_++q_-)$ with $q_++q_-\approx G(1+\zeta_0)$, which lowers the width by the fraction $\zeta_0=1.2\times10^{-4}$. The program tests $\zeta_D$ and $\zeta_0$ to a relative $3\times10^{-4}$ at eight energies from $\theta_B=89.9^\circ$ up to 30 keV, $R$ at seven values of $\eta$, and the FWHM to a relative $10^{-3}$. That the numerical plateau is the same at every energy restates the cancellation of part (a); what the runs test is the two-beam value.

\section*{(d) Extinction depth}

\emph{Find the depth over which the intensity falls by $1/e$ inside the plateau, relate it to $\zeta_D$, and evaluate it.}

\subsection*{Answer}

The envelope is $e^{i\delta z}$ with $\mathrm{Im}\,\delta=(|U_1|/G)\sqrt{1-\eta^2}$, so the intensity falls as $e^{-2\,\mathrm{Im}\,\delta\,z}$. Its $1/e$ depth, measured normal to the surface, is $\Lambda/\sqrt{1-\eta^2}$ with
\begin{equation}
\Lambda=\frac{G}{2|U_1|}=\frac{2\pi}{d}\,\frac{v}{8\pi r_0|F_1|}=\frac{v}{4dr_0|F_1|}.
\end{equation}
The amplitude depth is $2\Lambda$. Multiplying by the width, $\Lambda\zeta_D=(G/2|U_1|)(4|U_1|/G^2)=2/G=d/\pi$. A wave that penetrates $N=\Lambda/d$ periods has relative width $\zeta_D=1/(\pi N)$, as for a grating whose number of active lines is set by the scattering itself. Numerically
\begin{equation}
\Lambda=\frac{160.193}{4(3.13560)(2.81794\times10^{-5})(59.665)}=7596\ \text{\AA}=0.760\ \mu\text{m},
\end{equation}
which is $N=2423$ periods; the amplitude depth is $1.519\ \mu$m. Like $\zeta_D$, $\Lambda$ has no energy dependence in this model. The decay involves no loss, since the energy is returned in the reflected beam. The depth diverges at $\eta=\pm1$, where absorption limits it. A crystal that is not many $\Lambda$ thick, or whose spacing changes by a fraction comparable with $\zeta_D$ within $\Lambda$, falls outside the treatment. The decay constant is tested at $\eta=0$, $0.5$ and $-0.8$ to $10^{-3}$ of its central value.

\section*{(e) Angular (Darwin) width}

\emph{At fixed $E$, convert the widths to angles, evaluate them at 8 keV, and state where the conversion fails.}

\subsection*{Answer}

Now $q=k\sin\theta$ varies through $\theta$, and $G/2=k\sin\theta_B$, so $\sin\theta=(1+\zeta)\sin\theta_B$. The edges are $\sin\theta_\pm=(1+\zeta_0\pm\zeta_D/2)\sin\theta_B$. Differentiating, $d\theta=\sin\theta_B\,d\zeta/\cos\theta$. If $\cos\theta$ may be replaced by $\cos\theta_B$,
\begin{equation}
\Delta\theta_D=\zeta_D\tan\theta_B,\qquad\tan\theta_B=\frac{E_{\rm b}}{\sqrt{E^2-E_{\rm b}^2}},
\end{equation}
where $\sin\theta_B=E_{\rm b}/E$ and $E_{\rm b}=\pi\hbar c/d=1.9770$ keV is the backscattering energy. At the centre of the curve $\theta-\theta_B\approx\zeta_0\tan\theta_B$, so $\cos\theta\approx\cos\theta_B(1-\zeta_0\tan^2\theta_B)$, and the replacement needs $\zeta_0\tan^2\theta_B\ll1$.

At 8 keV, $\sin\theta_B=1.9770/8=0.24713$, $\theta_B=14.308^\circ$ and $\tan\theta_B=0.25504$:
\begin{align}
\Delta\theta_D&=(1.3139\times10^{-4})(0.25504)=33.51\ \mu\text{rad}=6.91'',\\
\Delta\theta_{1/2}&=(1.3936\times10^{-4})(0.25504)=35.54\ \mu\text{rad}=7.33''.
\end{align}
The centre lies $31.45\ \mu$rad above $\theta_B$. The transfer matrices give $33.51\ \mu$rad for the plateau. The angular width is not energy independent: for $E\gg E_{\rm b}$ it falls as $1/E$. Near backscattering the tangent form fails. At $\theta_B=88^\circ$ the numerical width is $4.222$ mrad, which agrees with $\theta_+-\theta_-$ from the arcsines to the tested relative $10^{-3}$ and exceeds $\zeta_D\tan\theta_B=3.763$ mrad by 12\% of the latter. This case tests the geometry only, because it lies close to the K edge, where free electrons are a poor description.

\section*{(f) Polarization in the plane of incidence}

\emph{Repeat the two-wave analysis for $\mathbf H\parallel\hat y$ ($\pi$ polarization). Does the conclusion of part (a) survive?}

\subsection*{Answer}

Eliminating $\boldsymbol{\mathcal E}$ gives $\nabla\times(\varepsilon^{-1}\nabla\times\mathbf H)=k^2\mathbf H$. For $\mathbf H=\hat yH(z)e^{ik_xx}$ the curl is $(-H',0,ik_xH)e^{ik_xx}$. The $y$ component of the curl of a vector $\mathbf V$ is $\partial_zV_x-\partial_xV_z$, so $-(H'/\varepsilon)'+k_x^2H/\varepsilon=k^2H$. Multiplying by $-\varepsilon$ and expanding the derivative,
\begin{equation}
H''-\frac{\varepsilon'}{\varepsilon}H'+\left(q^2+k^2\chi\right)H=0 .
\end{equation}
To first order in $\chi$, $\varepsilon'/\varepsilon=\chi'=\sum_ninG\chi_ne^{inGz}$, with $\chi_n=-U_n/k^2$. The new term has no $n=0$ part, so $U_0$ and $\zeta_0$ are unchanged. In the equation for $A$ it contributes $-(iG\chi_1)(-iG/2)B=-(G^2/2)\chi_1B$, and in the equation for $B$ it contributes $-(-iG\chi_{-1})(iG/2)A=-(G^2/2)\chi_{-1}A$. With $G=2k\sin\theta_B$ the couplings become
\begin{equation}
\chi_{\pm1}\left(k^2-G^2/2\right)=k^2\chi_{\pm1}\left(1-2\sin^2\theta_B\right)=k^2\chi_{\pm1}\cos2\theta_B .
\end{equation}
The matching of $H$ and $H'/\varepsilon$ is the same as before at leading order. Thus $U_{\pm1}\to U_{\pm1}\cos2\theta_B$, widths are multiplied by $|\cos2\theta_B|$ and $\Lambda$ is divided by it. At 8 keV $\cos2\theta_B=0.8779$, giving a plateau of $1.153\times10^{-4}$, or $29.42\ \mu$rad, and $\Lambda=0.865\ \mu$m.

The conclusion of part (a) does not survive: the factor is $0.687$ at 5 keV and $0.991$ at 30 keV, and tends to one only for $E\gg E_{\rm b}$ and at backscattering, $E\to E_{\rm b}$, where $\cos2\theta_B\to-1$. It vanishes at $\theta_B=45^\circ$, $E=\sqrt2E_{\rm b}=2.796$ keV, where the reflected beam would leave along the axis of the driven dipoles. The program tests the factor to $10^{-3}$ at the eight energies, and at $45^\circ$ bounds any remaining decay constant below $10^{-3}$ of the $\sigma$ value.

\section*{(g) Binding, absorption and thermal motion}

\emph{Model the K shell by oscillators of total strength $g=2$ with density $2g\omega_K^2/\omega'^3$ above $\omega_K$, and thermal motion by Gaussian displacements with $B=8\pi^2\langle u_z^2\rangle\approx0.5$ \AA$^2$, a rough value. Estimate how much the $\sigma$ bandwidth varies between 5 and 30 keV.}

\subsection*{Answer}

A bound electron obeys $\ddot x+\gamma\dot x+\omega'^2x=-e\mathcal E/m$, so $x=(e\mathcal E/m)/(\omega^2-\omega'^2+i\gamma\omega)$. Relative to a free electron it counts as $\omega^2/(\omega^2-\omega'^2+i\gamma\omega)$. Subtracting the 1 already included in $f_0$ leaves $\omega'^2/(\omega^2-\omega'^2+i0)$ as $\gamma\to0$. With $x=\omega/\omega_K$ from here on and $s=(\omega'/\omega_K)^2$, $2\,d\omega'/\omega'=ds/s$, and the sum over oscillators is
\begin{equation}
f'-if''=\int_{\omega_K}^\infty\frac{2g\omega_K^2}{\omega'}\,\frac{d\omega'}{\omega^2-\omega'^2+i0}=g\int_1^\infty\frac{ds}{s\,(x^2-s+i0)} .
\end{equation}
The imaginary part of $1/(b+i\epsilon)$ is $-\epsilon/(b^2+\epsilon^2)$, a peak of area $-\pi$ at $b=0$, which gives $-i\pi g/x^2$. The real part is a principal value. Since $1/[s(x^2-s)]=x^{-2}[1/s+1/(x^2-s)]$, the antiderivative is $x^{-2}\ln|s/(x^2-s)|$. It vanishes at infinity, its values at $s=x^2\pm\epsilon$ cancel as $\epsilon\to0$, and the lower limit contributes $+x^{-2}\ln(x^2-1)$. Therefore
\begin{equation}
f'=\frac{g\ln(x^2-1)}{x^2},\qquad f''=\frac{\pi g}{x^2}.
\end{equation}
At 8 keV $x=4.27$, $f'=0.31$ and $f''=0.34$. The power law is assumed and the L shell is ignored, so these are estimates of size. The K shell, of radius about $a_0/Z$ with $a_0$ the Bohr radius, is small compared with $d$, so the correction is placed at the nucleus and adds equally to $Z$ and to $f_0(G)$.

The coherent wave sees the thermally averaged density; thermal diffuse scattering is neglected. For a Gaussian displacement of variance $u^2$, completing the square gives $\langle e^{-iGu_z}\rangle=e^{-G^2u^2/2}$, and $G^2u^2/2=(4\pi^2/d^2)(B/16\pi^2)=B/4d^2$. The factor is $\exp[-0.5/(4\times3.1356^2)]=0.987$. It multiplies $U_{\pm1}$, leaves $U_0$ alone, and contains no energy. Now
\begin{align}
U_0&=\frac{32\pi r_0}{v}\left(Z+f'-if''\right),\\
U_1=U_{-1}&=-\frac{16\sqrt2\pi r_0}{v}\left(f_0+f'-if''\right)e^{-B/4d^2}.
\end{align}
The first forms of Eqs.~(\ref{disp}) and (\ref{r}) did not use reality, so $R=|(W-G\delta)/U_1|^2$ with $G\delta=\sqrt{W^2-U_1^2}$ and $\mathrm{Im}\,\delta>0$. This is the Darwin--Prins curve.

Far from the reflection the normal wave number is $\sqrt{q^2-U_0}\approx q-U_0/2q$, so the intensity varies as $\exp(\mathrm{Im}\,U_0\,z/k\sin\theta)$. The path length is $z/\sin\theta$, hence $\mu=-\mathrm{Im}\,U_0/k$, and $1/\mu=67\ \mu$m at 8 keV in this model. A ray reflected at depth $z$ travels $2z/\sin\theta$, which defines the absorption depth $\sin\theta_B/2\mu=8.2\ \mu$m. This in-and-out depth is about eleven times $\Lambda$; the one-way $1/e$ depth $\sin\theta_B/\mu=16.5\ \mu$m, defined in the same way as $\Lambda$, is about $22\Lambda$. By either measure extinction sets the penetration over most of the plateau, and the peak reflectivity is still $0.94$.

The FWHM, taken at half the actual peak, follows numerically. Four figures are kept only to show the trend within the model.
\begin{center}
\begin{tabular}{cccccc}
$E$/keV & $f'$ & $f''$ & $10^4\zeta_{1/2}$ & peak $R$ & $\Delta\theta_{1/2}/\mu$rad\\
5 & 0.509 & 0.881 & 1.419 & 0.850 & 61.1\\
8 & 0.312 & 0.344 & 1.419 & 0.937 & 36.2\\
12 & 0.180 & 0.153 & 1.403 & 0.971 & 23.4\\
20 & 0.083 & 0.055 & 1.389 & 0.989 & 13.8\\
30 & 0.043 & 0.024 & 1.383 & 0.995 & 9.1
\end{tabular}
\end{center}
Among these five energies the largest bandwidth exceeds the smallest by $2.65\%$ of the smallest (the same formula has its maximum between the tabulated points, about $1.425\times10^{-4}$ near 6 keV, so the variation over the whole interval is about 3\%), while the angular FWHM changes by a factor $6.69$. At 8 keV the corrected values are $\zeta_{1/2}=1.42\times10^{-4}$, $1.14$ eV and $7.5''$; given the crude $f'$, the rough $B$ and the missing bonding charge, the supported figure is $1.4\times10^{-4}$.

Without $f''$ the width would scale as $(f_0+f')e^{-B/4d^2}/f_0$, since $f'$ in $U_0$ only moves the centre. At 8 keV this gives $1.3936\times10.722/10.547=1.417$ in units of $10^{-4}$, about $0.2\%$ below the tabulated value. At 5 keV it gives $1.3936\times(10.547+0.509)\times0.9874/10.547=1.442$, and the tabulated $1.419$ is $1.6\%$ below that. The width therefore stops rising between 8 and 5 keV although $f'$ grows. Absorption is the only other ingredient, so it widens the curve slightly at 8 keV and narrows it at 5 keV. The mechanism of this change of sign is not analysed here.

The program tests $f'$ and $f''$ against a quadrature over damped oscillators, and the FWHM, peak $R$ and $\mu$ against the transfer matrices, at all five energies. The near constancy holds for symmetric $\sigma$ reflection well above the K edge and away from multiple-beam azimuths. The logarithmic divergence of $f'$ at $x=1$ is not reached, because the reflection needs $E\gtrsim E_{\rm b}=1.977$ keV, that is $x\gtrsim1.056$. There the model gives $f'=-3.9$ and $f''=5.6$, values sensitive to the edge position (an edge at 1.85 keV gives $x=1.07$, $f'=-3.4$ and $f''=5.5$) and in either case no longer small beside $f_0$, so the near constancy does not extend down to backscattering.

\section*{Computed values}
\begin{verbatim}
a = 5.43102 A, d = 3.13560 A, v = 160.193 A^3
G = 2.00382 1/A, 1/(2d) = 0.15946 1/A
r0 = 2.81794e-05 A, hbar c = 1.973270 keV A
UHF/cc-pVQZ energy = -288.8584 hartree, 1s binding = 1.8724 keV
f0(G) quadrature = 10.5474, analytic = 10.5474, cc-pVTZ = 10.5478 electrons
F000 = 112, |F111| = 59.665 electrons
U0 = 2.4758e-04 1/A^2, |U1| = 1.3189e-04 1/A^2, |U1|/G^2 = 3.285e-05
E = 8.0 keV, k = 4.0542 1/A, lambda = 1.54980 A
theta_B = 14.3077 deg, sin = 0.24713, tan = 0.25504
chi0 = -1.5063e-05, |chi1| = 8.0244e-06
z0 = 1.2332e-04 (transfer matrix 1.2331e-04), angle shift = 31.45 urad
zD = 1.31390e-04 (transfer matrix 1.31373e-04)
FWHM ratio = 1.06066, FWHM = 1.3936e-04 (transfer matrix 1.3934e-04)
dE total = 1.051 eV, dE FWHM = 1.115 eV
Darwin width = 33.51 urad = 6.912 arcsec (transfer matrix 33.51 urad)
angular FWHM = 35.54 urad = 7.331 arcsec
Lam intensity = 7596 A = 0.7596 um (transfer matrix 7596 A)
amplitude depth = 1.5193 um, Lam/d = 2423 periods
cos 2theta = 0.8779, pi zD = 1.1534e-04 (transfer matrix 1.1533e-04)
pi Darwin width = 29.42 urad, pi Lam = 0.8653 um
backscattering energy = 1.9770 keV, pi gap closes at 2.7960 keV
theta_B = 88 deg: width = 4.222 mrad, zD tan = 3.763 mrad
rough B = 0.5 A^2, u = 0.0796 A, Debye-Waller factor = 0.9874, g = 2
8 keV: x = 4.2725, (f0+fp)*DW = 10.722 electrons
8 keV corrected: dE FWHM = 1.135 eV, angular FWHM = 7.464 arcsec
8 keV absorption depth sin(theta)/(2 mu) = 8.23 um
E/keV theta/deg zD(transfer) fp fpp FWHM(corrected) peakR FWHM/urad |cos2th| (1/mu)/um
5 23.291 1.3137e-04 0.509 0.881 1.4191e-04 0.850 61.09 0.6873 16.3
8 14.308 1.3137e-04 0.312 0.344 1.4189e-04 0.937 36.19 0.8779 66.6
12 9.483 1.3137e-04 0.180 0.153 1.4032e-04 0.971 23.44 0.9457 224.8
20 5.673 1.3137e-04 0.083 0.055 1.3887e-04 0.989 13.80 0.9805 1040.7
30 3.779 1.3137e-04 0.043 0.024 1.3825e-04 0.995 9.13 0.9913 3512.3
spread of corrected FWHM, 5-30 keV = 2.65 percent
angular FWHM ratio 5 keV / 30 keV = 6.69
\end{verbatim}
